# Ion Impact Intervals, Cascade Overlap and Surface Memory in Plasma Etching

**Question.** A silicon surface is etched by 100 eV argon ions at 1 mA/cm² in the presence of atomic chlorine. How long does a 10 nm² patch, about the footprint of one collision cascade, wait between ion impacts? How often do two cascades overlap, and how does that scale with current? If ions and chlorine together remove far more silicon than the sum of their separate effects, can events on the picosecond scale account for the gain?

## The interval between impacts

Let $J$ be the ion current density. Each ion carries one charge $e$, so the number of ions per unit area and time is

$$\Gamma=\frac{J}{e}=\frac{10^{-3}\ \mathrm{A/cm^2}}{1.602\times10^{-19}\ \mathrm{C}}=6.24\times10^{15}\ \mathrm{cm^{-2}s^{-1}}=62.4\ \mathrm{nm^{-2}s^{-1}},$$

because $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$. A patch of area $A=10\ \mathrm{nm^2}$ is hit at the rate $R=\Gamma A=624\ \mathrm{s^{-1}}$.

Assume that ions arrive independently and uniformly over the surface. Divide a time $t$ into $n$ short steps. Each step contains a hit with probability $Rt/n$, so the probability of no hit during $t$ is

$$P_0(t)=\lim_{n\to\infty}\left(1-\frac{Rt}{n}\right)^n=e^{-Rt}.$$

The mean waiting time is the integral of this survival probability:

$$t_i=\int_0^\infty e^{-Rt}\,dt=\frac1R=\frac{e}{JA}=1.60\ \mathrm{ms}.$$

The interval is inversely proportional to both current density and patch area. If $J$ is the total current and the surface emits 0.1 secondary electron per ion, the ion part is $J/1.1$ and the interval becomes 1.76 ms.

## The duration of a cascade

A particle of kinetic energy $E$ and mass $m$ moves at $v=\sqrt{2E/m}$. The incoming argon ion starts at 22 nm/ps. A silicon atom that has only 1 eV left moves at 2.62 nm/ps. The patch, taken as a disc, has diameter $2\sqrt{A/\pi}=3.57$ nm, which the slow atom would cross in free flight in

$$\frac{3.57\ \mathrm{nm}}{2.62\ \mathrm{nm/ps}}=1.36\ \mathrm{ps}.$$

This supports a cascade duration $\tau\approx1$ ps as an order of magnitude. It is not a simulation of the cascade, so a window of 100 ps is also considered below.

The interval is $1.6\times10^9$ times longer than $\tau$. The probability that the next hit on the patch comes within $\tau$ of the last is

$$1-e^{-\tau/t_i}\approx\frac{\tau}{t_i}=6.2\times10^{-10}.$$

## Overlap of two cascades

Read as the footprint centred on one impact, the patch counts only later ions that land within one radius of it. This underestimates how often cascades overlap, because two discs also overlap when their centres are further apart. Let each cascade occupy a disc of radius $r_c$ and area $a=\pi r_c^2$. Two discs overlap when their centres are less than $2r_c$ apart, so a partner may land anywhere in an area

$$\pi(2r_c)^2=4a.$$

It may also arrive up to $\tau$ before or up to $\tau$ after the ion considered, a time span of $2\tau$. The expected number of partners is flux times area times time:

$$\mu_i=\Gamma\,(4a)(2\tau)=8\Gamma a\tau .$$

For independent arrivals the probability of at least one partner is $P=1-e^{-\mu_i}$. With $a=10\ \mathrm{nm^2}$,

$$\mu_i=8\times62.4\times10\times10^{-12}=5.0\times10^{-9}.$$

This is eight times the patch estimate: a factor 4 from geometry and a factor 2 from counting earlier as well as later partners. The law was tested with random arrivals at a density high enough for overlaps to be common. For $\mu_i=0.30$ the simulated fraction of overlapping ions was 0.261, against 0.260 from the formula.

At fixed $a$ and $\tau$ the overlap probability grows linearly with current while $\mu_i\ll1$. One partner per ion is expected when $8J^*a\tau/e=1$, so

$$J^*=\frac{e}{8a\tau}=2\times10^5\ \mathrm{A/cm^2}.$$

At that current density $P=1-e^{-1}$, or 63%. The current in the example is smaller by a factor of $2\times10^8$.

Overlap is rare for any one ion, but not absent from a whole wafer. A 300 mm wafer has about $4.4\times10^6$ cascades in progress at any moment, and about $1.1\times10^{10}$ overlapping pairs form on it each second. These pairs still involve only five ions in a billion.

Overlap in space without overlap in time is, by contrast, routine. A given point lies inside $\Gamma a=624$ cascade footprints per second. Each ion therefore meets a surface that many earlier ions have struck, but whose cascades have ended.

## Chlorine arriving during a cascade

Rare ion-ion overlap does not by itself settle the question of synergy, since chlorine atoms arrive more often than ions. Their flux follows from the Maxwell distribution of the velocity component $v$ toward the surface. For number density $n$, mass $m$ and gas temperature $T_g$,

$$\Gamma_n=n\sqrt{\frac{m}{2\pi kT_g}}\int_0^\infty v\,e^{-mv^2/2kT_g}\,dv
=n\sqrt{\frac{m}{2\pi kT_g}}\;\frac{kT_g}{m}=n\sqrt{\frac{kT_g}{2\pi m}}.$$

Inserting $n=p/kT_g$ gives

$$\Gamma_n=\frac{p}{\sqrt{2\pi mkT_g}}.$$

A partial pressure of 5 mTorr at 500 K gives $\Gamma_n=1.32\times10^4\ \mathrm{nm^{-2}s^{-1}}$, or 211 chlorine atoms per ion. One strikes the patch every 7.6 µs on average.

Treat a chlorine atom as a point that must land inside the footprint $a$, within $\tau$ before or after the ion. The expected number of such coincidences per ion is

$$\mu_n=2\Gamma_na\tau=2\times1.32\times10^4\times10\times10^{-12}=2.6\times10^{-7}.$$

This exceeds $\mu_i$ but is still tiny.

## The largest synergy without memory

Suppose that the surface returns to one reference state within $\tau$ after every arrival. An ion with no partner then removes what it would remove with the chlorine switched off. Any excess must come from ions that have a partner. The probability of having at least one partner cannot exceed the expected number of partners, $\mu_i+\mu_n$. If no coincidence can remove more than $N_{\max}$ atoms, the excess yield per ion obeys

$$\Delta Y\le N_{\max}(\mu_i+\mu_n).$$

For $N_{\max}$ take every silicon atom under the footprint to a depth of 2 nm. With roughly 50 atoms/nm³ this is $50\times10\times2=1000$ atoms. The choice is generous: 100 eV shared among them is 0.1 eV each, whereas silicon bonds cost a few electronvolts. Then

$$\Delta Y\le1000\,(5.0\times10^{-9}+2.64\times10^{-7})=2.7\times10^{-4}.$$

The synergy to be explained is a model input: a yield of 0.1 silicon atom per ion on the bare surface and 1 on the fully chlorinated one, an excess of 0.9. Etching by chlorine alone is taken as zero. With 211 atoms per ion this needs a reaction probability well below $10^{-3}$, which would already remove 0.05 to 0.1 silicon atom per ion; it fails where chlorine atoms etch readily, as on heavily n-doped silicon. The bound is smaller than the excess of 0.9 by a factor of more than 3000.

Two changes make the test harsher. First, extend the window to 100 ps, which multiplies both coincidence numbers by 100. Second, let a 13.56 MHz bias compress the ions into 10% of each period, with the mean flux held fixed. During a bunch the flux is $\Gamma/0.1$, so an ion sees ten times as many ion partners. This holds because the bunch, 7.4 ns long, is much longer than the window. The chlorine flux is not bunched. The bound becomes

$$\Delta Y\le1000\times100\,(10\times5.0\times10^{-9}+2.64\times10^{-7})=0.031,$$

still about 30 times too small. At these fluxes, large synergy between separate arrivals therefore requires a change of the surface that outlives the cascade. The bound is linear in the window and grows with the neutral flux. In the harsher test it reaches 0.9 at about 170 mTorr of chlorine, and at 5 mTorr without bunching it reaches 0.9 for a window of about 3 ns. By itself it therefore excludes only memories shorter than a few nanoseconds, and at much higher pressure it is too generous to decide the question.

This conclusion has limits. It does not identify the change, which could be adsorbed chlorine, broken bonds or a mixed silicon-chlorine layer. It also does not apply within a single molecular ion. The two atoms of $\mathrm{Cl_2^+}$ strike together, bringing energy and reactant in one event, and need no memory to cooperate. Electrons, photons and other neutrals are left out of the sum. A point-like species of flux $\Gamma_x$ would add $2\Gamma_xa\tau$ to the expected number of partners.

## How long must the memory last?

Take adsorbed chlorine as the memory and describe it by a minimal model. There are $N_s$ sites per unit area, a fraction $\theta$ of them filled. A chlorine atom that hits an empty site sticks with probability $s$, so an empty site fills at the rate $k_a=s\Gamma_n/N_s$. An ion removes on average $\nu\theta$ chlorine atoms, so a filled site is emptied at the rate $k_i=\nu\Gamma/N_s$. Adsorbed chlorine is also lost spontaneously after a mean lifetime $T$. The balance is

$$\frac{d\theta}{dt}=k_a(1-\theta)-k_i\theta-\frac{\theta}{T}.$$

In the steady state the left side vanishes. Collecting the terms in $\theta$ gives

$$k_a=\theta\left(k_a+k_i+\frac1T\right),\qquad
\theta=\frac{k_a}{k_a+k_i+1/T}.$$

For unlimited lifetime, $\theta_\infty=k_a/(k_a+k_i)$. Dividing the two results,

$$\frac{\theta}{\theta_\infty}=\frac{k_a+k_i}{k_a+k_i+1/T}=\frac{(k_a+k_i)T}{1+(k_a+k_i)T}.$$

Half of the long-memory coverage is reached when $(k_a+k_i)T=1$, that is, at

$$T_{1/2}=\frac1{k_a+k_i}.$$

Take the rough values $N_s=7\ \mathrm{nm^{-2}}$, $s=0.2$ and $\nu=2$. Then

$$k_a=\frac{0.2\times1.32\times10^4}{7}=377\ \mathrm{s^{-1}},\qquad
k_i=\frac{2\times62.4}{7}=17.8\ \mathrm{s^{-1}},$$

and $T_{1/2}=1/(395\ \mathrm{s^{-1}})=2.5$ ms. The coverage there is 0.477. A simulation that followed single adsorption, loss and impact events on a 70-site patch through 4000 recorded ions gave 0.478.

Let the yield rise linearly with coverage, $Y=0.1+0.9\,\theta$. The results are then:

- Unlimited lifetime: $\theta=0.955$ and $Y=0.96$.
- Lifetime 2.5 ms: $\theta=0.477$ and $Y=0.53$.
- Lifetime 1 ps: $\theta=3.8\times10^{-10}$ and $Y=0.10$, the bare value.

The last case lies in the limit $T\ll T_{1/2}$, where $1/T$ dominates the denominator and $\theta\approx k_aT$. A smaller gain needs less memory. To double the bare yield, $0.9\,\theta=0.1$ requires $\theta=1/9$, and the steady-state equation gives

$$\frac1T=9k_a-(k_a+k_i)=3393-395\approx3000\ \mathrm{s^{-1}},$$

or $T\approx0.33$ ms.

These times are much longer than the 7.6 µs between chlorine hits because a patch holds 70 sites and only one hit in five sticks: $1/k_a$ equals $70/0.2=350$ such intervals. A lifetime of 7.6 µs gives only $\theta\approx377\times7.6\times10^{-6}=0.003$. Damage left by an ion has a different clock: to affect the next chlorine atom on the patch it must typically last microseconds, and to affect the next ion, about 1.6 ms if that ion must land inside the footprint, or 0.4 ms if overlapping footprints suffice. If chlorine reacted on a damaged patch with probability 0.2 and two atoms removed one silicon atom, an excess of 0.9 would need a damage lifetime of only $0.9\times2\times7.6\ \mu\mathrm{s}/0.2\approx70\ \mu\mathrm{s}$. The millisecond scale belongs to the adsorbate model.

The opposite limit is shortage of chlorine. With unlimited lifetime,

$$\theta_\infty=\frac{1}{1+k_i/k_a}=\frac{1}{1+\nu\Gamma/(s\Gamma_n)}.$$

Half coverage occurs at $\Gamma_n/\Gamma=\nu/s=10$; the example has 211. Far below 10, $\theta_\infty\approx s\Gamma_n/(\nu\Gamma)$. The chlorine-assisted removal per unit area and time is then $0.9\,\theta_\infty\Gamma\approx0.9\,s\Gamma_n/\nu$, which no longer depends on the ion flux. The total rate still does, since the bare term $0.1\,\Gamma$ is then comparable or larger. In this model a long adsorbate lifetime is necessary for the synergy, but it cannot replace a supply of chlorine.

## Does the heat of an impact last longer?

The atomic motion may end within picoseconds while the deposited energy survives as heat. A simple estimate puts the kinetic energy $E=100$ eV at one point on an insulating surface, which gives the highest centre temperature for that energy. Spreading the energy over a surface disc up to 10 nm in radius raises the overlap count below by up to 14%, adding the neutralisation energy of the ion (up to 15.8 eV) by up to 22%, and both together by up to about 40%. Let $C$ be the heat capacity per volume and $D$ the thermal diffusivity, both constant. Try the temperature rise

$$u(r,t)=B\,t^{-3/2}e^{-r^2/4Dt}.$$

Its derivatives are

$$\frac{\partial u}{\partial t}=\left(-\frac{3}{2t}+\frac{r^2}{4Dt^2}\right)u,$$

$$D\left(\frac{\partial^2u}{\partial r^2}+\frac2r\frac{\partial u}{\partial r}\right)
=D\left(-\frac1{2Dt}+\frac{r^2}{4D^2t^2}-\frac1{Dt}\right)u,$$

which are equal, so $u$ obeys the heat equation. Its symmetry ensures that no heat crosses the surface. The Gaussian integrates to $(4\pi Dt)^{3/2}$ over all space and to half of that over the solid. Setting the stored heat equal to $E$ fixes $B$:

$$\tfrac12CB\,t^{-3/2}(4\pi Dt)^{3/2}=E
\quad\Rightarrow\quad
u(r,t)=\frac{2E}{C(4\pi Dt)^{3/2}}\,e^{-r^2/4Dt}.$$

The centre has cooled to a rise $u_c$ at the time

$$t_c=\frac{1}{4\pi D}\left(\frac{2E}{Cu_c}\right)^{2/3}.$$

For disordered silicon take roughly $D=0.009\ \mathrm{cm^2/s}$ and $C=1.66\ \mathrm{J/(cm^3K)}$. A rise of 1 K is reached after 64 ps. After one mean interval the remnant is $8\times10^{-12}$ K. The diffusion length $\sqrt{4Dt}$ is 15 nm at the first time and 76 µm at the second, far beyond a disordered layer a few nanometres thick. On a crystalline wafer, which conducts heat much better, both numbers overstate how long the heat lasts, provided the layer is in good thermal contact with the crystal. For a 3 nm layer the 1 K time stays below 64 ps for an interface resistance up to $5\times10^{-9}\ \mathrm{m^2K/W}$, but reaches about 75 ps at $10^{-8}\ \mathrm{m^2K/W}$.

The warm spot grows beyond 10 nm², so its overlaps need their own count. Since $u(0,t)=u_c(t_c/t)^{3/2}$, the contour $u=u_c$ satisfies

$$e^{r^2/4Dt}=\left(\frac{t_c}{t}\right)^{3/2}
\quad\Rightarrow\quad
\pi r^2=6\pi Dt\ln\frac{t_c}{t}.$$

The expected number of earlier impacts still warming a given point by more than $u_c$ is the flux times this area, integrated over the age of the impact. Integration by parts gives $\int_0^{t_c}t\ln(t_c/t)\,dt=\int_0^{t_c}(t/2)\,dt=t_c^2/4$, so

$$N_h=6\pi\Gamma D\,\frac{t_c^2}{4}=\frac{3\pi}{2}\Gamma Dt_c^2=1.1\times10^{-6}.$$

About one chlorine atom in a million thus lands on a spot that a single earlier impact still warms by more than 1 K. With 211 chlorine atoms per ion, that is $2.3\times10^{-4}$ atoms per ion. If each released one extra silicon atom, the gain would still be negligible beside 0.9.

The sum of all impacts does leave lasting heat. The mean ion power is $1\ \mathrm{mA/cm^2}\times100\ \mathrm{V}=0.1\ \mathrm{W/cm^2}$. With a rough backside cooling coefficient of $0.03\ \mathrm{W/(cm^2K)}$, the wafer warms by 3.3 K. This counts only the kinetic energy of the ions. Neutralisation, the heat carried by the 500 K gas and chlorine recombination with a probability between 0 and 0.5 would bring it to roughly 4 to 9 K. If recombination means that an arriving atom picks up an adsorbed one, it also shortens the lifetime $T$. In the site model with $s=0.2$ the recombination probability then cannot exceed about 0.33, and a value of 0.08 already lowers the coverage to 0.77, so the upper end of this range lies outside that model. This is a form of memory too, but a modest one here; poor thermal contact would make it larger.

## Beside a real etching process

The parameters are rough values for silicon etching in a low-pressure, high-density plasma. For currents from 0.1 to 10 mA/cm² the interval on the same patch runs from 16 to 0.16 ms, and the overlap probability stays below $10^{-7}$ for $\tau=1$ ps. The bare yield of 0.1 is an assumed round number; with the full yield held at its equally assumed value of 1, a smaller one would raise the excess to be explained from 0.9 to at most 1. A full yield of 4 with $\nu=8$ to 16 would give $T_{1/2}\approx2$ ms and move half coverage to a flux ratio of 40 to 80. At 10 mA/cm² the harsher bound rises to 0.076, about 12 times below 0.9. Real chlorine plasmas also contain $\mathrm{Cl_2}$ and molecular ions, and real sticking depends on the state of the surface.

Narrow features break the assumption of a uniform supply, because their walls can intercept chlorine. If the chlorine flux at the bottom fell tenfold at fixed ion flux, $k_a$ would drop to $37.7\ \mathrm{s^{-1}}$. The model then gives $\theta_\infty=37.7/55.5=0.68$ and $T_{1/2}=18$ ms. The required memory becomes longer, further still from the duration of a cascade. The numerical output lists the main inputs and results of the example.

## Table of computed values

```
Ion current density: 1 mA/cm^2
Patch area: 10 nm^2
Ion flux: 62.42 ions/(nm^2 s)
Ion hits on patch: 624.2 1/s
Mean interval between hits: 1.602 ms
Interval with 0.1 secondary electron per ion: 1.762 ms
Patch diameter: 3.57 nm
Speed of 100 eV Ar: 22 nm/ps
Speed of 1 eV Si: 2.62 nm/ps
Patch crossing time of 1 eV Si: 1.36 ps
Cascade duration taken: 1 ps
Interval / cascade duration: 1.6e+09
P(next hit on patch within cascade): 6.24e-10
P(disc cascades overlap), per ion: 4.99e-09
Current density for one expected partner: 2e+05 A/cm^2
Wafer diameter: 300 mm
Cascades in progress on wafer: 4.41e+06
Overlapping pairs on wafer: 1.1e+10 1/s
Simulated raised-density overlap fraction: 0.261
Formula for that overlap fraction: 0.26
Cl partial pressure: 5 mTorr
Cl gas temperature: 500 K
Cl flux: 1.32e+04 atoms/(nm^2 s)
Cl-to-ion flux ratio: 211
Mean interval between Cl hits on patch: 7.58 us
Expected Cl coincidences per ion: 2.64e-07
Atoms under patch to 2 nm depth: 1000 atoms
Max excess yield, 1 ps window: 0.000269 atoms/ion
Max excess yield, 100 ps window and bunching: 0.0314 atoms/ion
Excess yield to be explained (input): 0.9 atoms/ion
Sticking probability (input): 0.2
Surface site density (input): 7 1/nm^2
Cl removed per ion at full coverage (input): 2
Adsorption rate per empty site: 377 1/s
Ion removal rate per filled site: 17.8 1/s
Coverage with unlimited lifetime: 0.955
Yield with unlimited lifetime: 0.959 atoms/ion
Lifetime for half that coverage: 2.53 ms
Yield at that lifetime: 0.53 atoms/ion
Simulated coverage at that lifetime: 0.478
Formula coverage at that lifetime: 0.477
Coverage with 1 ps lifetime: 3.77e-10
Yield with 1 ps lifetime: 0.1 atoms/ion
RF bunch duration (10% of period): 7.37 ns
Ion overlap factor from bunching: 10
Thermal diffusivity (input): 0.009 cm^2/s
Heat capacity (input): 1.66 J/(cm^3 K)
Time for center to cool to 1 K rise: 63.6 ps
Earlier impacts still heating a point by over 1 K: 1.07e-06
Residual center rise after one mean interval: 7.91e-12 K
Mean ion power: 0.1 W/cm^2
Backside cooling coefficient (input): 0.03 W/(cm^2 K)
Mean wafer heating: 3.33 K
Time for one ion per surface site: 0.112 s
```
